\section*{Multiply excited nanocrystals under Poisson excitation of mean one}

\section*{Problem}

A short laser pulse excites a large set of identical semiconductor nanocrystals, all empty before the pulse. Let $N$ be the number of excitons (bound or confined electron--hole pairs) that a given crystal holds just after the pulse, and let $m$ be the mean of $N$ over all crystals, including those that absorbed nothing.

\begin{enumerate}
\item[(a)] Show that $N$ follows a Poisson distribution, and state the assumptions this requires.
\item[(b)] Find the fraction $f(m)$ of the \emph{excited} crystals that contain at least two excitons. Evaluate it at $m=1$.
\item[(c)] Examine $f$ for weak and strong pumping, and find how sensitive it is to the dose near $m=1$.
\item[(d)] Consider CdSe nanocrystals about 5 nm across, with these rough typical values: gap 2.0 eV, absorption cross-section $\sigma=2.5\times10^{-15}\ \mathrm{cm^2}$ at the pump wavelength of 400 nm, pulse length 0.1 ps, biexciton Auger lifetime 100 ps, temperature 300 K. Find the pulse energy per area that gives $m=1$, and the one that gives $f=0.10$.
\item[(e)] Estimate how far uneven illumination, a spread of crystal size, a cross-section that changes with filling, Auger recombination and other neglected processes move the result of (b).
\end{enumerate}

\section*{Solution}

\subsection*{(a) The distribution}

Assume that every crystal sees the same photon fluence, that absorption events are independent, that $\sigma$ does not depend on the excitons already present, that each absorbed photon makes one exciton, and that no exciton is lost before the count.

Let $s$ be $\sigma$ times the number of photons per area delivered so far. While $s$ grows by $ds$, a crystal absorbs one photon with probability $ds$; two absorptions have a probability of order $ds^2$ and drop out. A crystal holds $N$ excitons at $s+ds$ if it held $N$ and absorbed nothing, or held $N-1$ and absorbed one photon:
\begin{equation}
P_N(s+ds)=(1-ds)\,P_N(s)+ds\,P_{N-1}(s).
\end{equation}
Subtracting $P_N(s)$ and dividing by $ds$ gives
\begin{equation}
\frac{dP_N}{ds}=P_{N-1}-P_N,\qquad P_{-1}=0,
\end{equation}
with $P_0(0)=1$ and all other $P_N(0)=0$. To remove the loss term, set $Q_N=e^{s}P_N$. Then
\begin{equation}
\frac{dQ_N}{ds}=e^s\left(P_N+\frac{dP_N}{ds}\right)=e^sP_{N-1}=Q_{N-1}.
\end{equation}
For $N=0$ the right side vanishes, so $Q_0=1$. Integrating from zero then gives $Q_1=s$, $Q_2=s^2/2$, and, since $\int_0^s t^{N-1}dt/(N-1)!=s^N/N!$, in general $Q_N=s^N/N!$. At the end of the pulse $s=\sigma J$, where $J$ is the total photon fluence. Hence
\begin{equation}
P_N=\frac{(\sigma J)^N}{N!}\,e^{-\sigma J}.
\end{equation}
Its mean is
\begin{equation}
\sum_{N\ge1}N P_N=\sigma J\,e^{-\sigma J}\sum_{N\ge1}\frac{(\sigma J)^{N-1}}{(N-1)!}=\sigma J,
\end{equation}
so $m=\sigma J$. Time does not appear: under the stated assumptions the shape of the pulse is irrelevant.

\subsection*{(b) The fraction among excited crystals}

A crystal is excited unless $N=0$, and multiply excited unless $N=0$ or $N=1$. The two shares of all crystals are therefore
\begin{align}
A(m)&=P(N\ge1)=1-e^{-m},\\
B(m)&=P(N\ge2)=1-e^{-m}-m e^{-m}.
\end{align}
Every crystal with $N\ge2$ also satisfies $N\ge1$, so the conditional probability is the ratio of these shares:
\begin{equation}
f(m)=\frac{B}{A}=1-\frac{m e^{-m}}{1-e^{-m}}=1-\frac{m}{e^m-1}.
\end{equation}
The last form follows on multiplying the numerator and denominator of the fraction by $e^m$. At $m=1$,
\begin{equation}
f(1)=1-\frac1{e-1}=\frac{e-2}{e-1}=0.418 .
\end{equation}
About 42 percent of the excited crystals contain two or more excitons. In populations, $P_0=P_1=0.3679$, so $A=0.6321$, $B=0.2642$, and $0.2642/0.6321=0.418$.

As a check that does not use the Poisson formula, 2,000,000 absorbed photons were assigned at random to 2,000,000 crystals. Of the crystals hit at least once, a fraction 0.4180 had been hit more than once.

Three other quantities answer different questions. The share of \emph{all} crystals that are multiply excited is $B=0.264$. The mean number of excitons per excited crystal is $m/A=1/0.6321=1.58$; it exceeds one because the dark crystals have been left out of the average. Finally, the share of \emph{excitons} that live in multiply excited crystals is
\begin{equation}
\frac1m\sum_{N\ge2}N P_N=\frac{m-P_1}{m}=1-e^{-m}=0.632 .
\end{equation}
Thus a mean of one does not describe a set in which each crystal holds one exciton: more than a third of the crystals are dark, and most excitons share their crystal with another.

\subsection*{(c) Limits and sensitivity}

For weak pumping, expand $e^m-1=m(1+m/2+m^2/6+\dots)$. With $1/(1+x)=1-x+x^2-\dots$ and $x=m/2+m^2/6$,
\begin{equation}
\frac{m}{e^m-1}=1-\frac m2-\frac{m^2}{6}+\frac{m^2}{4}+\dots=1-\frac m2+\frac{m^2}{12}+\dots,
\end{equation}
and therefore
\begin{equation}
f(m)=\frac m2-\frac{m^2}{12}+\dots
\end{equation}
The leading term is the ratio of the pair probability $m^2/2$ to the single-exciton probability $m$. Among the excited crystals, the multiply excited fraction thus falls only in proportion to the dose, while the share of all crystals that are multiply excited falls as its square. For strong pumping $1-f\simeq m e^{-m}$, and almost every excited crystal is multiply excited.

Between these limits the derivative is
\begin{equation}
f'(m)=\frac{-(e^m-1)+m e^m}{(e^m-1)^2}=\frac{1+(m-1)e^m}{(e^m-1)^2}.
\end{equation}
The numerator is zero at $m=0$ and has derivative $me^m>0$, so $f$ rises steadily for all $m>0$. At $m=1$ the slope is
\begin{equation}
f'(1)=\frac1{(e-1)^2}=0.339 .
\end{equation}
A dose error of 0.1 in $m$ shifts $f$ by about 0.034.

\subsection*{(d) Pulse energy for the CdSe example}

Since $m=\sigma J$, a mean of one requires
\begin{equation}
J=\frac1\sigma=\frac{1}{2.5\times10^{-15}\ \mathrm{cm^2}}=4.0\times10^{14}\ \mathrm{cm^{-2}}.
\end{equation}
A 400 nm photon carries 3.10 eV. With $1\ \mathrm{eV}=1.602\times10^{-19}$ J, the energy fluence is
\begin{equation}
(4.0\times10^{14}\ \mathrm{cm^{-2}})(3.10)(1.602\times10^{-19}\ \mathrm J)=0.199\ \mathrm{mJ/cm^2}.
\end{equation}
Solving $f(m)=0.10$ numerically gives $m=0.207$. The expansion in (c) confirms it: $0.207/2-0.207^2/12=0.100$. Because the energy fluence is proportional to $m$ at fixed $\sigma$, this needs $0.207\times0.199=0.041\ \mathrm{mJ/cm^2}$. Reducing the multiply excited fraction from 42 to 10 percent costs nearly a factor of five in dose.

\subsection*{(e) What the simple model leaves out}

Each effect below is considered separately unless stated otherwise. The reference value is $f(1)=0.418$.

\paragraph{Uncertain cross-section.} Hold $J$ at $4.0\times10^{14}\ \mathrm{cm^{-2}}$. If the true $\sigma$ is 20 percent lower than assumed, then $m=0.8$ and $f=0.347$; if it is 20 percent higher, $m=1.2$ and $f=0.483$.

\paragraph{Uneven illumination.} When the local mean varies, a measurement averages the numbers of crystals, not the local fractions:
\begin{equation}
f_{\rm av}=\frac{\langle B(m)\rangle}{\langle A(m)\rangle}.
\end{equation}
Take a Gaussian pump beam of radius $w_p=300\ \mu$m and a Gaussian probe of radius $w_r=150\ \mu$m (both at $1/e^2$ of the central intensity), with $m=1$ at the centre. The local mean is $e^{-2r^2/w_p^2}$ and each ring is weighted by $r\,e^{-2r^2/w_r^2}$. Using $\int_0^\infty r e^{-ar^2}dr=1/(2a)$,
\begin{equation}
\langle m\rangle=\frac{1/w_r^2}{1/w_r^2+1/w_p^2}=\frac{w_p^2}{w_p^2+w_r^2}=\frac45 .
\end{equation}
The averaged fraction is $f_{\rm av}=0.3545$. A uniform dose of 0.8 would give 0.347, so the lower mean alone would cause a slightly larger drop, and the spread of $m$ about that mean offsets a small part of it. The offset has a definite cause. Differentiation gives $A''=-e^{-m}<0$ and $B''=(1-m)e^{-m}\ge0$ for $m\le1$. A spread of $m$ within this range therefore lowers $\langle A\rangle$ and raises $\langle B\rangle$ relative to their values at the average dose, and both changes raise the ratio.

Absorption in the sample acts in the same way. For absorbance 0.1 at the pump wavelength and $m=1$ at the front face, the local mean falls as $10^{-0.1z}$, where $z$ runs from 0 to 1 through the sample. With all depths weighted equally,
\begin{equation}
\langle m\rangle=\int_0^1 10^{-0.1z}\,dz=\frac{1-10^{-0.1}}{0.1\ln10}=0.893,
\end{equation}
and the averaged fraction is 0.382. With the beam profile and the attenuation together it is 0.323, which is 23 percent below the reference value.

\paragraph{Spread of size.} Let the diameter have a relative standard deviation of 5 percent and let $\sigma$ be proportional to volume. The relative spread of $\sigma$ is then about three times larger, 15 percent. Hold the average of $m$ at one and let $v$ be the variance of $m$. To second order, $B$ does not change because $B''(1)=0$, while $A$ changes by $-v/(2e)$. Since $eA(1)=e-1$,
\begin{equation}
f_{\rm av}\simeq\frac{B(1)}{A(1)-v/(2e)}\simeq f(1)\left[1+\frac{v}{2(e-1)}\right].
\end{equation}
With $v=0.15^2$ the increase is $0.418\times0.0225/3.44=0.0027$. The full average gives 0.421, in agreement. Size spread matters little here because, at fixed mean, its effect is of second order in a small spread.

\paragraph{Cross-section that falls with filling.} Suppose each exciton present lowers the cross-section by 5 percent of its initial value, while $\sigma J$ remains one for the initial $\sigma$. The absorption rate per unit $s$ is then $1-N/20=(20-N)/20$. This is the rate at which 20 independent sites fill if each empty site fills at rate $1/20$. After $s=1$ a site is empty with probability $e^{-1/20}$, so
\begin{align}
P_0&=e^{-1},\\
P_1&=20\left(1-e^{-1/20}\right)e^{-19/20}=0.377 .
\end{align}
It follows that $f=1-0.377/0.632=0.403$. The true mean is $20(1-e^{-1/20})=0.975$. The dark share is unchanged, because the first absorption still sees the full cross-section; only later absorptions are suppressed.

\paragraph{Auger recombination.} In this process one exciton recombines and gives its energy to another carrier. Let it take a crystal from $N$ to $N-1$ excitons at the model rate $N^2(N-1)/(4\tau)$, which equals $1/\tau$ for $N=2$, with $\tau=100$ ps. For a flat 0.1 ps pulse the loss during the pulse leaves $f=0.4179$. One picosecond later, $f=0.415$. The change during the delay is easily understood: a biexciton that decays leaves the multiply excited group but remains excited, so to first order
\begin{equation}
\Delta f\simeq-\frac{P_2}{A}\,\frac{t}{\tau}=-\frac{0.184}{0.632}\times\frac{1}{100}=-0.0029 .
\end{equation}
The Poisson value therefore describes a count made well before $\tau$. If the count is made much later than $\tau$ but before single excitons recombine, $f$ tends to zero in this model while the excited share stays at 0.632.

\paragraph{Other routes to excitons.} Carrier multiplication, in which one photon makes two excitons, needs about twice the gap, 4.0 eV; the 3.10 eV photon falls well short. For two-photon absorption, take a rough coefficient $\beta=10^{-46}\ \mathrm{cm^4\,s}$, defined so that $\beta$ times the square of the photon flux is the event rate per crystal. A flat pulse of length $T$ has flux $J/T$, so the number of events per crystal is
\begin{equation}
\beta\left(\frac JT\right)^2T=\frac{\beta J^2}{T}
=\frac{10^{-46}\times(4.0\times10^{14})^2}{10^{-13}}=1.6\times10^{-4}.
\end{equation}
With one exciton per event, $f$ changes by only $0.339\times1.6\times10^{-4}\simeq5\times10^{-5}$. The two photons together carry 6.2 eV, enough in energy for two excitons; even if every event made two, $f$ would change by only about $1.5\times10^{-4}$. Thermal excitation is negligible: the Boltzmann factor for the gap at 300 K is of order $10^{-34}$.

\paragraph{Comparison with a real sample.} The chosen gap, cross-section and Auger lifetime are order-of-magnitude inputs for CdSe crystals of this size, and none is meant as a value for a particular sample. The cross-section in particular may be off by a factor of two or more, and the pulse energies in (d) scale as $1/\sigma$. If $\sigma$ were twice the value used, the same pulse would give $m=2$ and $f=0.69$, so a real experiment needs a measured cross-section. If $\sigma$ is known to within 20 percent and the count is made within 1 ps of the pulse, the largest shift found above comes from uneven illumination, which moves $f$ from 0.42 to 0.32 when $m=1$ is set at the centre of the beam and the front of the sample. A 20 percent error in $\sigma$ has a comparable effect. The figure of 42 percent can thus be applied to a measurement only if the dose is nearly uniform over the probed volume, the cross-section is well calibrated, the count precedes Auger decay, and the crystals have emptied between pulses. The main values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical CdSe values)
pump wavelength: 400 nm
gap: 2.0 eV
cross-section: 2.5e-15 cm2
pulse length: 0.1 ps
biexciton Auger lifetime: 100 ps
temperature: 300 K
DOSE FOR MEAN ONE
photon energy: 3.100 eV
photon fluence: 4.00e+14 1/cm2
energy fluence: 0.199 mJ/cm2
POPULATIONS AT MEAN ONE (share of all crystals)
P(0): 0.3679
P(1): 0.3679
P(2): 0.1839
P(3): 0.0613
P(N>=1): 0.6321
P(N>=2): 0.2642
RESULT
multiply excited / excited: 0.41802 = 41.8 percent
same, random throw: 0.4180 (2000000 crystals)
excitons per excited crystal: 1.5820
share of excitons in N>=2 crystals: 0.6321
slope df/dm at m=1: 0.3387
mean for f = 0.10: 0.2071
energy fluence for f = 0.10: 0.0411 mJ/cm2
NEGLECTED EFFECTS (f, one at a time)
sigma 20 percent lower: 0.3472
sigma 20 percent higher: 0.4828
pump, probe radii: 300, 150 um
beam profile: f 0.3545, average mean 0.8000
uniform dose of that mean: f 0.3472
absorbance 0.1: f 0.3816, average mean 0.8932
beam profile and absorbance: f 0.3229
diameter spread 5 percent: f 0.4207
relative spread of sigma: 0.1496
sigma falls 5 percent per exciton: f 0.4032, mean 0.9754
Auger loss, end of pulse: f 0.41793
Auger loss, 1 ps later: f 0.41501
two-photon coefficient (rough): 1e-46 cm4 s
two-photon addition to mean: 1.6e-04
thermal factor exp(-gap/kT): 2.5e-34
photon energy / gap: 1.550
\end{verbatim}
